# Transfer length and contact resistivity from front and end resistance

**Question**

I have a contact that is 300 nm long in the direction of current flow, on a thin conducting layer. Its front resistance is 100 ohm and its end resistance is 10 ohm. I am asked for the transfer length and the "width-normalized contact parameters" from the transmission-line model.

My first idea was to multiply the front resistance by the contact area to get a contact resistivity. But then I have no use for the end resistance, and I don't see why the two readings should differ at all if they belong to the same interface. I am also not given the width of the contact. Is it hidden in the two resistances, or is something missing from the problem?

**Answer**

The readings differ because the current does not cross the interface evenly. The width is not hidden in them: two resistances and a length give you the transfer length and two parameters divided by the width, and for anything further you must know the width.

**What the two readings mean**

Let the contact have length $L$ and width $W$, and cover the layer from $x=0$ to $x=L$. A current $I$ flows along the layer, enters the contact region at the front edge $x=0$, and leaves through the metal. Beyond the far edge $x=L$ the layer carries no current.

Let $V(x)$ be the potential of the layer minus that of the metal. The two resistances are

$$R_f=\frac{V(0)}{I},\qquad R_e=\frac{V(L)}{I}.$$

The end reading is taken with a voltmeter joined to the layer beyond the far edge. Since no current flows there, the potential at the voltmeter tap equals that at $x=L$.

The model has two material parameters. $R_{sk}$ is the sheet resistance of the layer under the contact, in ohm per square, which may differ from the value outside. $\rho_c$ is the specific contact resistivity: the voltage across the interface divided by the current density through it.

I assume that the metal is an equipotential, the interface is uniform and ohmic, the layer is thin enough to have one potential at each $x$, and no current flows around the sides of the contact.

**The voltage under the contact**

Let $I_s(x)$ be the current still in the layer, counted positive towards $+x$. A strip of length $dx$ has resistance $R_{sk}\,dx/W$, and the potential falls along the current, so

$$\frac{dV}{dx}=-\frac{R_{sk}}{W}I_s .$$

The same strip has interface area $W\,dx$ and passes the current $VW\,dx/\rho_c$ to the metal. The layer loses that current:

$$\frac{dI_s}{dx}=-\frac{W}{\rho_c}V .$$

Differentiate the first equation and insert the second. The two minus signs cancel and so does $W$:

$$\frac{d^2V}{dx^2}=\frac{R_{sk}}{\rho_c}V=\frac{V}{L_T^2},\qquad L_T=\sqrt{\frac{\rho_c}{R_{sk}}}.$$

This defines the transfer length $L_T$. It is convenient to measure distance from the far edge and write

$$V=A\cosh\frac{L-x}{L_T}+B\sinh\frac{L-x}{L_T}.$$

The first equation then gives the current. The derivative of $L-x$ supplies a minus sign, which cancels the one in $I_s=-(W/R_{sk})\,dV/dx$:

$$I_s=\frac{W}{R_{sk}L_T}\left[A\sinh\frac{L-x}{L_T}+B\cosh\frac{L-x}{L_T}\right].$$

At $x=L$ the current must vanish, so $B=0$. At $x=0$ it must equal $I$, so with $u=L/L_T$,

$$A=\frac{I\,R_{sk}L_T}{W\sinh u}.$$

Because $R_{sk}L_T=\sqrt{R_{sk}\rho_c}$, define the resistance

$$Z=\frac{R_{sk}L_T}{W}=\frac{\sqrt{R_{sk}\rho_c}}{W}.$$

The voltage is then

$$V(x)=I\,Z\,\frac{\cosh[(L-x)/L_T]}{\sinh u},$$

and its values at the two edges give

$$R_f=Z\coth u,\qquad R_e=\frac{Z}{\sinh u}.$$

**Solving for the unknowns**

The quotient of the readings removes $Z$:

$$\frac{R_f}{R_e}=\frac{\cosh u}{\sinh u}\,\sinh u=\cosh u .$$

For $u>0$ the function $\cosh u$ rises steadily from 1, so any ratio above 1 has one positive solution. A ratio below 1 would contradict the model. Hence

$$L_T=\frac{L}{\operatorname{arccosh}(R_f/R_e)} .$$

The difference of the squares removes $u$, since $\cosh^2u-1=\sinh^2u$:

$$R_f^2-R_e^2=Z^2\,\frac{\cosh^2u-1}{\sinh^2u}=Z^2 .$$

Finally, $Z=R_{sk}L_T/W$ gives the sheet resistance, and $\rho_c=R_{sk}L_T^2$ gives the contact resistivity:

$$\frac{R_{sk}}{W}=\frac{Z}{L_T},\qquad \frac{\rho_c}{W}=\frac{R_{sk}}{W}L_T^2=ZL_T .$$

**Your numbers**

The ratio is $100/10=10$. With $\operatorname{arccosh}r=\ln(r+\sqrt{r^2-1})$,

$$u=\ln(10+\sqrt{99})=2.993,\qquad L_T=\frac{300\ \text{nm}}{2.993}=100.2\ \text{nm}.$$

The other combination is

$$Z=\sqrt{100^2-10^2}\ \text{ohm}=99.50\ \text{ohm},$$

so that

$$\frac{R_{sk}}{W}=\frac{99.50}{100.2}=0.993\ \text{ohm/nm},\qquad
\frac{\rho_c}{W}=99.50\times100.2=9.97\times10^3\ \text{ohm nm}.$$

This is as far as the given data go. If $W$, $R_{sk}$ and $\rho_c$ are all doubled, then $L_T$ and $Z$ stay the same, and so do both readings.

The usual width-normalized contact resistance is the product $R_fW$, and it needs the width too. Suppose that $W=1000$ nm. This is my choice, not something inferred from your data. Then

$$R_{sk}=993\ \text{ohm per square},\qquad
\rho_c=9.97\times10^{6}\ \text{ohm nm}^2=1.0\times10^{-7}\ \text{ohm cm}^2,$$

$$R_fW=1.0\times10^5\ \text{ohm nm}=100\ \text{ohm µm}.$$

For another width, scale these three values in proportion to $W$; $L_T$ does not change.

As a test, I replaced the contact by a ladder of 1500 small resistor segments with these parameters and solved Kirchhoff's equations. It returned 100.000 ohm and 10.000 ohm. Fitting such a ladder to your readings with $W=2000$ nm instead gave the same $L_T$, but $R_{sk}=1985$ ohm per square and $\rho_c=1.99\times10^7$ ohm nm², twice the values above.

**Why multiplying by the area fails**

With $B=0$, the fraction of the current still in the layer is

$$\frac{I_s(x)}{I}=\frac{\sinh[(L-x)/L_T]}{\sinh u}.$$

At $x=L_T$ this is $\sinh(u-1)/\sinh u=0.362$. The first third of your contact therefore passes about 64% of the current.

Your estimate $R_fWL$ treats the front voltage as if it were present along the whole contact. From the expressions for $R_f$ and $\rho_c$,

$$\frac{R_fWL}{\rho_c}=\frac{Z\coth u\;WL}{ZWL_T}=u\coth u=3.01 .$$

It would give $3.0\times10^7$ ohm nm², three times too much. The voltage that does belong with the full area is the average one. All the current must cross the interface, so $(W/\rho_c)\int_0^LV\,dx=I$, and the average of $V/I$ is

$$\frac{\rho_c}{WL}=\frac{9.97\times10^3}{300}\ \text{ohm}=33.2\ \text{ohm}.$$

This lies between your two readings, as it should.

**Short and long contacts**

For a short contact, $u\ll1$, use $\coth u\simeq1/u+u/3$ and $1/\sinh u\simeq1/u-u/6$. Since $Z/u=\rho_c/(WL)$ and $Zu=R_{sk}L/W$,

$$R_f\simeq\frac{\rho_c}{WL}+\frac{R_{sk}L}{3W},\qquad
R_e\simeq\frac{\rho_c}{WL}-\frac{R_{sk}L}{6W}.$$

Both readings approach the interface resistance of the full area, and your first idea becomes right. The information on $R_{sk}$ then sits in their small difference, $R_{sk}L/(2W)$.

For a long contact, $u\gg1$, $R_f$ tends to $Z$ and $R_e\simeq2Ze^{-u}$. The front reading stops depending on $L$, while the end reading of this model falls exponentially and soon drops below what the neglected effects, such as the resistance of the metal, contribute. Your contact is already long as far as the front is concerned: in this model, lengthening it without limit would lower $R_f$ only from 100 to 99.5 ohm. The front reading thus fixes little more than the product $R_{sk}\rho_c$, and the end reading separates the two factors.

**How reading errors carry over**

Let $r=R_f/R_e=\cosh u$. Then $dr=\sinh u\,du$, and at fixed $L$

$$d\ln L_T=-\frac{du}{u}=-\frac{dr}{u\sinh u}.$$

If only $R_e$ changes, $dr=-\cosh u\;d\ln R_e$, so

$$\frac{\partial\ln L_T}{\partial\ln R_e}=\frac{\coth u}{u}=0.336 .$$

If only $R_f$ changes, $dr$ has the opposite sign and the result is $-0.336$. For small errors, an end reading that is 3% too high therefore makes $L_T$ about 1% too long. In the short limit the coefficient grows as $1/u^2$, which is why very short contacts are poor for finding $L_T$.

For $Z$, differentiate $Z^2=R_f^2-R_e^2$ and divide by $2Z^2$:

$$d\ln Z=\frac{R_f^2}{Z^2}\,d\ln R_f-\frac{R_e^2}{Z^2}\,d\ln R_e
=1.010\,d\ln R_f-0.010\,d\ln R_e .$$

Now $R_{sk}\propto Z/L_T$ and $\rho_c\propto ZL_T$ at fixed $W$. Subtracting or adding the logarithmic changes gives

$$d\ln R_{sk}=1.346\,d\ln R_f-0.346\,d\ln R_e,$$

$$d\ln\rho_c=0.674\,d\ln R_f+0.326\,d\ln R_e .$$

For equal relative errors, the front reading thus matters more for both parameters, above all for $R_{sk}$. For equal errors in ohm the end reading matters more, because it is ten times smaller and its relative error is ten times larger.

**What a real contact adds**

With $W=1000$ nm, the numbers resemble a silicided contact on a shallow n+ silicon layer, for which $10^{-7}$ ohm cm² and several hundred to a thousand ohm per square are rough, plausible values. They go together only if the surface is heavily doped or the barrier is low. A uniform 20 nm layer of 993 ohm per square holds about $4\times10^{19}$ donors per cm³. At that doping a simple tunnelling estimate for a 0.65 eV barrier, without image-force lowering, gives $\rho_c$ above $10^{-6}$ ohm cm² and a depleted zone of about 4.5 nm. Contacts for advanced transistors aim much lower, roughly at $10^{-9}$ to $10^{-8}$ ohm cm². At $10^{-9}$ ohm cm² and the same $R_{sk}$, $L_T$ would shrink tenfold to 10 nm. A 300 nm contact would then have $u\approx30$, and the model's end resistance would be about $2\times10^{-12}$ ohm. A real end reading would be set by other effects: the resistive metal treated below, tapped at the far edge, gives about 0.1 ohm, which must not be put through the inversion. For your contact, four departures from the model are worth sizing, and a fifth, flow around the sides, follows at the end.

*Access resistance.* If the front voltage is sensed 10 nm before the contact edge, it includes a piece of bare layer. Taking the sheet resistance there equal to the inferred one, this piece adds

$$\frac{993\times10}{1000}\ \text{ohm}=9.9\ \text{ohm}.$$

The true front resistance would be 90.1 ohm. Repeating the inversion with 90.1 and 10 ohm changes $L_T$ by +3.6%, $R_{sk}$ by −13% and $\rho_c$ by −6.8%, relative to the values above. This is an estimate, since the lower $R_{sk}$ in turn reduces the correction; done self-consistently, the changes are +3.2%, −12% and −6.0%. With the numbers chosen here it is larger than the metal and thickness shifts below.

*Resistance of the metal.* Let the metal have sheet resistance $R_m$, and let its current be taken out, and its potential sensed, at the far edge. The metal carries $I-I_s$, so the potential difference obeys

$$\frac{dV}{dx}=-\frac{R_{sk}}{W}I_s+\frac{R_m}{W}(I-I_s).$$

Differentiating and using the interface equation gives $V''=V/\lambda^2$ with $\lambda=\sqrt{\rho_c/(R_{sk}+R_m)}$. At the front $I_s=I$, so $V'(0)=-R_{sk}I/W$. At the far edge $I_s=0$, so $V'(L)=R_mI/W$. The solution with these slopes is

$$V=\frac{\lambda I}{W}\,\frac{R_{sk}\cosh[(L-x)/\lambda]+R_m\cosh(x/\lambda)}{\sinh(L/\lambda)},$$

and therefore

$$R_e=\frac{\lambda}{W}\left[\frac{R_{sk}}{\sinh(L/\lambda)}+R_m\coth\frac{L}{\lambda}\right].$$

For $R_m=10$ ohm per square, a ladder with a resistive metal rail gives $R_e=10.80$ ohm, in agreement with this formula, and a front reading of 101.67 ohm. A metal sheet about 1% as resistive as the layer thus raises the end reading by 8%. If these readings were put through the simple inversion, $L_T$ would come out 2.1% too long and $\rho_c$ 3.7% too large, while $R_{sk}$ would be 0.5% too small. The shifts depend on where the metal is tapped.

*Thickness of the layer.* In a layer of thickness $t$, current must also flow upwards to reach the interface. Let $y$ be the height above the insulating bottom and $J$ the current density into the metal. To leading order in $t/L_T$, the horizontal flow loses current evenly over the depth, so the upward current density is $Jy/t$. The layer's resistivity is $R_{sk}t$, hence

$$\frac{\partial\phi}{\partial y}=-R_{sk}Jy,\qquad \phi(y)=\phi(0)-\tfrac12R_{sk}Jy^2 .$$

The depth average of $y^2$ is $t^2/3$. The mean potential therefore exceeds the surface potential by

$$\tfrac12R_{sk}J\left(t^2-\tfrac13t^2\right)=\tfrac13R_{sk}t^2J .$$

Adding the interface drop $\rho_cJ$ shows that the one-dimensional model sees an apparent resistivity $\rho_c+R_{sk}t^2/3$. For $t=20$ nm the extra term is $993\times400/3=1.32\times10^5$ ohm nm², or 1.3% of $\rho_c$. A two-dimensional conduction calculation, with current injected evenly over the depth and depth-averaged potentials as readings, gives the same 1.3% after inversion. The correction is small because $(L_T/t)^2=25$. With the 10 nm transfer length mentioned above it would not be small, and the thin-layer model would fail.

*Nonlinear interface.* At a test current of 0.1 mA, the front voltage is $0.1\ \text{mA}\times100\ \text{ohm}=10$ mV, against $kT/q=25.9$ mV at 300 K. That is not negligible for every kind of barrier. If the interface followed $J\propto e^{qV/kT}-1$, expansion to second order would give

$$J\propto\frac{qV}{kT}\left(1+\frac{qV}{2kT}\right),$$

and the correction to $J$ at the front edge would be $10/(2\times25.9)$, about 19% (22% without truncation). This is the forward-bias sign. On n-type silicon a layer positive against the metal biases the barrier in reverse, and the correction is then −17%. Solving the line with the full law at 0.1 mA gives readings of 93.9 and 8.8 ohm in forward bias and 107.1 and 11.5 ohm in reverse, so the inferred $\rho_c$ would be 8% too small or 10% too large. A contact dominated by tunnelling can be much more nearly linear. The practical check is to lower the current and see whether both resistances stay the same.

Flow around the sides matters if the layer is wider than the metal, because current can then bypass the front edge and reach the contact from the sides or from behind. It can outweigh the effects above. A planar calculation with the same parameters, $W=1000$ nm and the access resistance of the wider layer subtracted gives 96.7 and 11.7 ohm for a 50 nm margin on each side. The simple inversion then makes $L_T$ 7% too long, $R_{sk}$ 10% too small and $\rho_c$ 3% too large. For a 100 nm margin the errors are +17%, −19% and +11%.

So the answer to your exercise is $L_T\approx100$ nm, $R_{sk}/W\approx0.99$ ohm/nm and $\rho_c/W\approx1.0\times10^4$ ohm nm. Quote $R_fW$, $R_{sk}$ or $\rho_c$ only together with the width you used. More digits are in the numerical output below.

## Computed results

```
contact length L = 300 nm
front resistance = 100 ohm, end resistance = 10 ohm
ratio front/end = 10.00
u = L/L_T = 2.9932
transfer length L_T = 100.23 nm
Z = 99.499 ohm
R_sk/W = 0.9927 ohm/nm
rho_c/W = 9972.4 ohm nm
chosen width W = 1000 nm
R_sk = 992.7 ohm per square
rho_c = 9.9724e+06 ohm nm^2 = 9.972e-08 ohm cm^2
front resistance times W = 100000 ohm nm = 100.0 ohm um
ladder front = 99.99995 ohm, end = 10.00000 ohm
ladder fit, W = 1000 nm: L_T = 100.23 nm, R_sk = 992.7 ohm/sq, rho_c = 9.9724e+06 ohm nm^2
ladder fit, W = 2000 nm: L_T = 100.23 nm, R_sk = 1985.5 ohm/sq, rho_c = 1.9945e+07 ohm nm^2
current left in layer at x = L_T: 36.20 %
naive Rf*W*L = 3.000e+07 ohm nm^2
naive value / rho_c = 3.008
d ln L_T / d ln Re = 0.3358
layer thickness = 20 nm, (L_T/t)^2 = 25.1
R_sk t^2/3 = 1.324e+05 ohm nm^2
2D readings: front = 100.682 ohm, end = 10.268 ohm
metal sheet = 10 ohm/sq, access gap = 10 nm
metal readings: front = 101.669 ohm, end = 10.803 ohm
gap resistance = 9.93 ohm, corrected front = 90.07 ohm
2D layer: inferred L_T +0.66 %, R_sk -0.00 %, rho_c +1.33 %
resistive metal: inferred L_T +2.08 %, R_sk -0.47 %, rho_c +3.72 %
gap removed: inferred L_T +3.64 %, R_sk -13.19 %, rho_c -6.76 %
test current = 0.1 mA, V(0) = 10.0 mV
kT/q at 300 K = 25.85 mV
```
